# Sinc-Grid Convergence for Anharmonic Silicon–Hydrogen Stretching Levels: a program that tests the result

```python
"""Sinc-grid levels of an anharmonic Si-H stretch and their convergence.

Result under test: the spacing error comes from momenta beyond pi/h, and may
have either sign; removing outer grid points can only raise the levels, by
an amount that tends to the shift due to a hard wall at the first removed
point as h decreases.
Symbols: x bond displacement (nm), h grid spacing (nm), q wave number (1/nm),
B = hbar^2/(2 mass) (cm^-1 nm^2), D well depth (cm^-1), a Morse range (1/nm),
lam = sqrt(D/B)/a, v vibrational quantum number. Energies are in cm^-1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, gammaln, loggamma

WAVENUMBER = const.h * const.c * 100.0      # joule per cm^-1
depth_ev, a = 3.5, 15.5
D = depth_ev * const.e / WAVENUMBER
mass_h = (const.m_p + const.m_e) / const.atomic_mass
mass_si = 28.0
mass_reduced = mass_h * mass_si / (mass_h + mass_si)


def kinetic_constant(mass_u):
    mass = mass_u * const.atomic_mass
    return const.hbar**2 / (2 * mass) / WAVENUMBER * 1e18


B = kinetic_constant(mass_reduced)
lam = np.sqrt(D / B) / a
quantum = np.arange(6)
exact = D - B * a**2 * (lam - quantum - 0.5)**2
X_LEFT, X_RIGHT = -0.09, 0.25


def morse(x):
    return D * (1 - np.exp(-a * x))**2


def kinetic_matrix(count, h, b):
    n = np.arange(count)
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    off = 2 * b * (1 - 2 * (np.abs(diff) % 2)) / (h**2 * safe**2)
    return np.where(diff == 0, b * np.pi**2 / (3 * h**2), off)


def wide_grid(h, offset=0.0):
    first = int(np.ceil((X_LEFT - offset) / h))
    last = int(np.floor((X_RIGHT - offset) / h))
    return offset + h * np.arange(first, last + 1)


def solve(x, h, potential=morse, b=B):
    return eigh(kinetic_matrix(len(x), h, b) + np.diag(potential(x)))


def morse_state(x, v):
    s = lam - v - 0.5
    z = 2 * lam * np.exp(-a * x)
    log_norm = 0.5 * (np.log(2 * a * s) + gammaln(v + 1)
                      - gammaln(2 * s + v + 1))
    return (np.exp(log_norm + s * np.log(z) - z / 2)
            * eval_genlaguerre(v, 2 * s, z))


fine_step = 0.0005
fine_x = np.arange(-0.10, 0.30, fine_step)
fine_states = {v: morse_state(fine_x, v) for v in (0, 5)}


def momentum_amplitude(q, v):
    phase = np.exp(-1j * np.outer(np.atleast_1d(q), fine_x))
    return phase @ fine_states[v] * fine_step / np.sqrt(2 * np.pi)


gauss_nodes, gauss_weights = np.polynomial.legendre.leggauss(240)


def tail_nodes(h):
    edge = np.pi / h
    return edge * (2 + gauss_nodes), edge * gauss_weights


def tail_probability(h, v):
    q, w = tail_nodes(h)
    return 2 * np.sum(w * np.abs(momentum_amplitude(q, v))**2)


# Kinetic matrix elements from their momentum-space definition.
test_h = 0.008
test_matrix = kinetic_matrix(5, test_h, B)
for n in range(5):
    integral = quad(lambda k: B * k**2 * np.cos(k * n * test_h),
                    0, np.pi / test_h, epsabs=1e-8, epsrel=1e-11)[0]
    assert abs(integral * test_h / np.pi - test_matrix[0, n]) < 1e-5

# Fine-grid levels, state normalization and ground-state momentum law.
x_ref = wide_grid(0.004)
ref_values, ref_vectors = solve(x_ref, 0.004)
assert np.max(np.abs(ref_values[:6] - exact)) < 1e-6
for state in fine_states.values():
    assert abs(np.sum(state**2) * fine_step - 1) < 1e-9
s0, q_test = lam - 0.5, 300.0
log_density = (2 * s0 * np.log(2) + 2 * loggamma(s0 + 1j * q_test / a).real
               - np.log(2 * np.pi * a) - gammaln(2 * s0))
numeric_density = abs(momentum_amplitude(q_test, 0)[0])**2
assert abs(numeric_density / np.exp(log_density) - 1) < 1e-6

print(f"Well depth: {depth_ev:.1f} eV = {D:.1f} cm^-1")
print(f"Morse range parameter a: {a:.1f} nm^-1")
print(f"Masses H, Si, reduced: {mass_h:.5f}, {mass_si:.1f}, "
      f"{mass_reduced:.5f} u")
print(f"Kinetic constant B: {B:.6f} cm^-1 nm^2")
print(f"Morse lambda: {lam:.4f}; bound levels: {int(np.ceil(lam - 0.5))}")
print(f"Harmonic wavenumber: {2 * a * np.sqrt(B * D):.2f} cm^-1")
print(f"Anharmonic constant: {B * a**2:.3f} cm^-1")
print(f"Wide box: {X_LEFT:.2f} to {X_RIGHT:.2f} nm")

# Semiclassical decay is approximate because its amplitude also varies.
for v, q in ((0, np.pi / 0.007), (5, np.pi / 0.006)):
    pair = np.abs(momentum_amplitude(np.array([q - 1, q + 1]), v))
    slope = -np.log(pair[1] / pair[0]) / 2
    theory = np.arctan(np.sqrt((B * q**2 - exact[v]) / D)) / a
    assert abs(slope / theory - 1) < 0.08
    print(f"Momentum decay v={v}, q={q:.1f} nm^-1: "
          f"{slope:.5f}; turning point {theory:.5f} nm")

# Folding identity: exact-level error versus an integral over lost momenta.
for v, h in ((0, 0.012), (5, 0.008)):
    x = wide_grid(h)
    values, vectors = solve(x, h)
    q, w = tail_nodes(h)
    folded = q - 2 * np.pi / h
    source = w * B * (folded**2 - q**2) * momentum_amplitude(q, v)
    residual = (np.sqrt(h) * 2 / np.sqrt(2 * np.pi)
                * (np.exp(1j * np.outer(x, q)) @ source).real)
    sampled = np.sqrt(h) * morse_state(x, v)
    predicted = (vectors[:, v] @ residual) / (vectors[:, v] @ sampled)
    measured = values[v] - exact[v]
    assert abs(measured - predicted) < 1e-5 * abs(measured) + 1e-7
    print(f"Folding v={v}, h={h:.3f} nm: error {measured:.6e}; "
          f"integral {predicted:.6e} cm^-1")


def offset_errors(h):
    return np.array([solve(wide_grid(h, k * h / 8), h)[0][:6] - exact
                     for k in range(8)])


print("Spacing scan: v, h/nm, cutoff, min error, max error, tail scale/cm^-1")
for v, spacings in ((0, (0.014, 0.012, 0.010, 0.008)),
                    (5, (0.008, 0.007, 0.006))):
    for h in spacings:
        errors = offset_errors(h)[:, v]
        cutoff = B * (np.pi / h)**2
        scale = cutoff * tail_probability(h, v)
        ratio = np.max(np.abs(errors)) / scale
        assert errors.min() < 0 < errors.max()
        assert 0.5 < ratio < 12
        print(f"  {v} {h:.3f} {cutoff:.0f} {errors.min():.3e} "
              f"{errors.max():.3e} {scale:.3e}; ratio {ratio:.2f}")

# Box errors are separated from spacing errors by using the same grid points.
box_h = 0.0025
box_x = wide_grid(box_h)
box_reference = solve(box_x, box_h)[0][:6]
print(f"Box scan for v=5 at h={box_h:.4f} nm: "
      "wall/nm, rise, wall formula/cm^-1")
for wall in (-0.040, -0.045, -0.050, 0.080, 0.090, 0.100, 0.110):
    keep = box_x > wall + 1e-8 if wall < 0 else box_x < wall - 1e-8
    shifts = solve(box_x[keep], box_h)[0][:6] - box_reference
    decay = np.sqrt((morse(wall) - exact[5]) / B)
    wall_shift = 2 * B * decay * morse_state(wall, 5)**2
    assert np.min(shifts) > -1e-7
    assert 0.4 < shifts[5] / wall_shift < 2.5
    print(f"  {wall:.3f} {shifts[5]:.4e} {wall_shift:.4e}")

# Choose spacing first, then trim the two edges independently.
spacing_tolerance, edge_tolerance = 0.01, 0.005
chosen_h = None
for h in np.arange(0.0090, 0.0039, -0.0005):
    worst = np.max(np.abs(offset_errors(h)))
    if worst < spacing_tolerance:
        chosen_h = h
        break
assert chosen_h is not None
wide_x = wide_grid(chosen_h)
wide_values = solve(wide_x, chosen_h)[0][:6]


def removable_points(from_left):
    removed = 0
    while len(wide_x) - removed > 8:
        trial = removed + 1
        x = wide_x[trial:] if from_left else wide_x[:-trial]
        rise = np.max(solve(x, chosen_h)[0][:6] - wide_values)
        if rise >= edge_tolerance:
            break
        removed = trial
    return removed


left_cut, right_cut = removable_points(True), removable_points(False)
final_x = wide_x[left_cut:len(wide_x) - right_cut]
final_values = solve(final_x, chosen_h)[0][:6]
assert np.max(np.abs(final_values - exact)) < 0.02
print(f"Tolerances: spacing {spacing_tolerance:.3f}, "
      f"each edge {edge_tolerance:.3f} cm^-1")
print(f"Chosen spacing: {chosen_h:.4f} nm; worst offset error "
      f"{worst:.5f} cm^-1")
print(f"Chosen points: {final_x[0]:.4f} to {final_x[-1]:.4f} nm; "
      f"number {len(final_x)}")
print("Final levels: v, grid level, Morse level, error/cm^-1")
for v in quantum:
    print(f"  {v} {final_values[v]:.4f} {exact[v]:.4f} "
          f"{final_values[v] - exact[v]:.5f}")
fundamental = exact[1] - exact[0]
fundamental_mev = fundamental * WAVENUMBER / const.e * 1000
print(f"Fundamental: {fundamental:.3f} cm^-1 = {fundamental_mev:.3f} meV")
print(f"First overtone: {exact[2] - exact[0]:.3f} cm^-1")

# Rigid-substrate limit and bond-length dependence of bending energy.
# Adding the bend energy to the potential assumes a bend faster than the
# stretch. Here it is slower, so the shift is only a rough estimate; solving
# the coupled stretch and bends gives about -8 cm^-1.
rigid_levels = solve(x_ref, 0.004, b=kinetic_constant(mass_h))[0]
rigid_shift = rigid_levels[1] - rigid_levels[0] - fundamental
bond_length, bend = 0.15, 630.0


def with_bend(x):
    return morse(x) + bend * bond_length / (bond_length + x)


bend_levels = solve(x_ref, 0.004, potential=with_bend)[0][:6]


def difference_levels(step):
    count = int(round((X_RIGHT - X_LEFT) / step)) + 1
    x = np.linspace(X_LEFT, X_RIGHT, count)
    return eigh_tridiagonal(2 * B / step**2 + with_bend(x),
                            np.full(count - 1, -B / step**2),
                            select="i", select_range=(0, 5),
                            eigvals_only=True)


coarse, fine = difference_levels(0.0002), difference_levels(0.0001)
independent_levels = (4 * fine - coarse) / 3
bend_difference = np.max(np.abs(independent_levels - bend_levels))
assert bend_difference < 1e-3
bend_shift = bend_levels[1] - bend_levels[0] - fundamental


# Parallel normal dipoles on a triangular lattice; the far part is integrated.
def lattice_sum(radius):
    n = np.arange(-2 * radius, 2 * radius + 1)
    i, j = np.meshgrid(n, n)
    squared = i**2 + i * j + j**2
    chosen = squared[(squared > 0) & (squared <= radius**2)]
    return np.sum(chosen**-1.5) + 4 * np.pi / (np.sqrt(3) * radius)


dipole_sum = lattice_sum(100)
assert abs(dipole_sum - lattice_sum(50)) < 0.01
charge, neighbour = 0.2, 0.38
x01 = abs(np.sum(ref_vectors[:, 0] * x_ref * ref_vectors[:, 1]))
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * 1e-9) / WAVENUMBER
stiffness = coulomb * charge**2 * dipole_sum / neighbour**3
dipole_shift = stiffness * x01**2
classical_shift = np.sqrt(fundamental**2 + 2 * B * stiffness) - fundamental
assert abs(dipole_shift / classical_shift - 1) < 0.10
temperature = 300.0
population = np.exp(-fundamental * WAVENUMBER / (const.k * temperature))

print(f"Rigid-substrate shift of fundamental: {rigid_shift:.2f} cm^-1")
print(f"Bend inputs: {bend:.0f} cm^-1, bond length {bond_length:.2f} nm")
print(f"Fast-bend (adiabatic) shift of fundamental: {bend_shift:.2f} cm^-1")
print(f"Bend test, largest level difference: {bend_difference:.2e} cm^-1")
print(f"Dipole inputs: charge {charge:.1f} e, spacing {neighbour:.2f} nm, "
      f"lattice sum {dipole_sum:.3f}")
print(f"Transition displacement 0-1: {x01:.6f} nm")
print(f"Resonant dipole shift: quantum {dipole_shift:.2f}, "
      f"classical {classical_shift:.2f} cm^-1")
print(f"Population ratio v=1/v=0 at {temperature:.0f} K: {population:.3e}")
print("verified")
```

Printed output:

```
Well depth: 3.5 eV = 28229.4 cm^-1
Morse range parameter a: 15.5 nm^-1
Masses H, Si, reduced: 1.00783, 28.0, 0.97281 u
Kinetic constant B: 0.173288 cm^-1 nm^2
Morse lambda: 26.0396; bound levels: 26
Harmonic wavenumber: 2168.19 cm^-1
Anharmonic constant: 41.632 cm^-1
Wide box: -0.09 to 0.25 nm
Momentum decay v=0, q=448.8 nm^-1: 0.05534; turning point 0.05359 nm
Momentum decay v=5, q=523.6 nm^-1: 0.05685; turning point 0.05495 nm
Folding v=0, h=0.012 nm: error -2.050414e-02; integral -2.050414e-02 cm^-1
Folding v=5, h=0.008 nm: error -1.534721e-01; integral -1.534721e-01 cm^-1
Spacing scan: v, h/nm, cutoff, min error, max error, tail scale/cm^-1
  0 0.014 8726 -3.004e+00 2.554e+00 6.242e-01; ratio 4.81
  0 0.012 11877 -2.404e-01 2.143e-01 5.112e-02; ratio 4.70
  0 0.010 17103 -3.880e-03 3.580e-03 8.724e-04; ratio 4.45
  0 0.008 26723 -3.102e-06 2.952e-06 6.702e-07; ratio 4.63
  5 0.008 26723 -1.571e-01 1.415e-01 5.448e-02; ratio 2.88
  5 0.007 34904 -1.042e-03 9.798e-04 3.037e-04; ratio 3.43
  5 0.006 47508 -4.164e-07 3.989e-07 1.179e-07; ratio 3.53
Box scan for v=5 at h=0.0025 nm: wall/nm, rise, wall formula/cm^-1
  -0.040 1.7345e+01 1.5510e+01
  -0.045 1.1357e+00 9.4990e-01
  -0.050 3.2517e-02 2.5745e-02
  0.080 7.5539e+00 7.0507e+00
  0.090 3.2408e-01 2.9409e-01
  0.100 7.8796e-03 7.0178e-03
  0.110 1.2356e-04 1.0863e-04
Tolerances: spacing 0.010, each edge 0.005 cm^-1
Chosen spacing: 0.0070 nm; worst offset error 0.00104 cm^-1
Chosen points: -0.0490 to 0.0980 nm; number 22
Final levels: v, grid level, Morse level, error/cm^-1
  0 1073.6855 1073.6855 0.00000
  1 3158.6079 3158.6079 0.00000
  2 5160.2654 5160.2654 0.00000
  3 7078.6580 7078.6580 -0.00001
  4 8913.7857 8913.7857 0.00000
  5 10665.6508 10665.6486 0.00223
Fundamental: 2084.922 cm^-1 = 258.497 meV
First overtone: 4086.580 cm^-1
Rigid-substrate shift of fundamental: -35.10 cm^-1
Bend inputs: 630 cm^-1, bond length 0.15 nm
Fast-bend (adiabatic) shift of fundamental: -11.33 cm^-1
Bend test, largest level difference: 1.76e-05 cm^-1
Dipole inputs: charge 0.2 e, spacing 0.38 nm, lattice sum 11.034
Transition displacement 0-1: 0.009025 nm
Resonant dipole shift: quantum 7.61, classical 7.75 cm^-1
Population ratio v=1/v=0 at 300 K: 4.544e-05
verified
```
